# Electronic polarisability of silica from its optical permittivity: a program that tests the result

```python
"""Clausius-Mossotti polarisability of silica.

Result under test (Gaussian form, 4 pi eps0 = 1):
    (eps - 1)/(eps + 2) = 4 pi N alpha / 3
eps   : optical relative permittivity (ions at rest)
N     : SiO2 formula units per volume
alpha : electronic polarisability per formula unit (a volume)
The formula is compared with permittivities obtained by solving the
coupled equations of periodic point dipoles, with Ewald-summed fields.
Lengths are in angstrom and energies in eV.
"""
from itertools import product
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erfc

pi = np.pi


def clausius_mossotti_alpha(eps, density):
    return 3 * (eps - 1) / (4 * pi * density * (eps + 2))


def dipole_coupling(sites, box):
    """Field at each site per unit dipole at each site, all periodic images.

    The zero wavevector is left out, so the average macroscopic field is
    only the one applied. The field of a dipole on itself is excluded.
    """
    count = len(sites)
    volume = box**3
    kappa = 4.0 / box
    unit = np.eye(3)
    separation = sites[:, None, :] - sites[None, :, :]
    separation -= box * np.round(separation / box)
    tensor = np.zeros((count, 3, count, 3))
    for shift in product((-1, 0, 1), repeat=3):
        r = separation + box * np.array(shift)
        r2 = (r**2).sum(axis=-1)
        r2 = np.where(r2 < 1e-10, np.inf, r2)
        dist = np.sqrt(r2)
        gauss = 2 * kappa / np.sqrt(pi) * np.exp(-kappa**2 * r2)
        screened = erfc(kappa * dist)
        iso = screened / dist**3 + gauss / r2
        aniso = 3 * screened / dist**5 + gauss * (3 / r2**2 + 2 * kappa**2 / r2)
        block = (aniso[..., None, None] * r[..., :, None] * r[..., None, :]
                 - iso[..., None, None] * unit)
        tensor += block.transpose(0, 2, 1, 3)
    integers = np.array([m for m in product(range(-7, 8), repeat=3) if any(m)])
    k = 2 * pi * integers / box
    k2 = (k**2).sum(axis=1)
    weight = 4 * pi / volume * np.exp(-k2 / (4 * kappa**2)) / k2
    phase = sites @ k.T
    cosine, sine = np.cos(phase), np.sin(phase)
    for a in range(3):
        for b in range(3):
            wk = weight * k[:, a] * k[:, b]
            tensor[:, a, :, b] -= (cosine * wk) @ cosine.T + (sine * wk) @ sine.T
    matrix = tensor.reshape(3 * count, 3 * count)
    matrix = matrix + 4 * kappa**3 / (3 * np.sqrt(pi)) * np.eye(3 * count)
    return 0.5 * (matrix + matrix.T)


class DipoleMedium:
    """Permittivity of identical point dipoles, averaged over directions."""

    def __init__(self, sites, box):
        self.volume = box**3
        self.eigenvalues, vectors = np.linalg.eigh(dipole_coupling(sites, box))
        uniform = np.tile(np.eye(3), (len(sites), 1))
        self.weights = ((vectors.T @ uniform)**2).sum(axis=1) / 3

    def permittivity(self, alpha):
        response = self.weights / (1 / alpha - self.eigenvalues)
        return 1 + 4 * pi / self.volume * response.sum()

    def alpha_for(self, eps):
        upper = 0.999 / self.eigenvalues.max()
        return brentq(lambda a: self.permittivity(a) - eps, 1e-3, upper)

    def mean_coupling(self):
        return (self.weights * self.eigenvalues).sum() / self.weights.sum()


# Inputs and the main result
eps_optical = 2.1
density_cm3 = 2.2e22
density = density_cm3 * 1e-24
ratio = (eps_optical - 1) / (eps_optical + 2)
alpha = clausius_mossotti_alpha(eps_optical, density)
bohr = constants.physical_constants["Bohr radius"][0] * 1e10
alpha_no_local_field = (eps_optical - 1) / (4 * pi * density)
assert abs(alpha - 2.9) < 0.05

# Field at the cavity centre from its surface charge, for unit P
cavity_field = quad(lambda t: 2 * pi * np.sin(t) * np.cos(t)**2, 0, pi)[0]
assert abs(cavity_field - 4 * pi / 3) < 1e-10


# Field of the dipoles inside a sphere: cubic and stretched lattices
def inner_sum(stretch, radius=20.0):
    axis = np.arange(-21, 22)
    x, y, z = np.meshgrid(axis, axis, axis * stretch, indexing="ij")
    r2 = x**2 + y**2 + z**2
    inside = (r2 > 0) & (r2 <= radius**2)
    return ((3 * z[inside]**2 - r2[inside]) / r2[inside]**2.5).sum()


stretch = 1.1
cubic_sum = inner_sum(1.0)
stretched_sum = inner_sum(stretch)
stretched_fraction = stretched_sum / (4 * pi / 3 / stretch)
assert abs(cubic_sum) < 1e-9
assert abs(stretched_fraction) > 0.05

# Full periodic dipole problem on cubic lattices of the silica density
simple = DipoleMedium(np.zeros((1, 3)), density**(-1 / 3))
cell = (8 / density)**(1 / 3)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
silicon_sites = cell * np.vstack([fcc, fcc + 0.25])
diamond = DipoleMedium(silicon_sites, cell)
for medium in (simple, diamond):
    assert abs(medium.permittivity(alpha) - eps_optical) < 1e-7
local_factor = (eps_optical + 2) / 3
factor_from_solution = ((diamond.permittivity(alpha) - 1)
                        / (4 * pi * density * alpha))
assert abs(factor_from_solution - local_factor) < 1e-7

# All polarisability on oxygens at the midpoints of the diamond bonds
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / 8
oxygen_sites = cell * np.vstack([fcc + bond for bond in bonds])
oxygen_medium = DipoleMedium(oxygen_sites, cell)
alpha_oxygen_model = 2 * oxygen_medium.alpha_for(eps_optical)
assert abs(oxygen_medium.mean_coupling() - 4 * pi * 2 * density / 3) < 1e-8
assert alpha_oxygen_model <= alpha + 1e-7


# Disordered centres with a smallest allowed separation
def random_centres(count, box, smallest, seed):
    rng = np.random.default_rng(seed)
    points = np.empty((0, 3))
    for _ in range(200000):
        trial = rng.random(3) * box
        gap = points - trial
        gap -= box * np.round(gap / box)
        if np.all((gap**2).sum(axis=1) >= smallest**2):
            points = np.vstack([points, trial])
            if len(points) == count:
                return points
    raise RuntimeError("random placement did not finish")


centre_count, smallest_gap, sample_count = 64, 3.0, 5
random_box = (centre_count / density)**(1 / 3)
disordered_alphas = []
for seed in range(sample_count):
    centres = random_centres(centre_count, random_box, smallest_gap, seed)
    medium = DipoleMedium(centres, random_box)
    assert abs(medium.mean_coupling() - 4 * pi * density / 3) < 1e-8
    inferred = medium.alpha_for(eps_optical)
    assert inferred <= alpha + 1e-7
    disordered_alphas.append(inferred)
alpha_disorder = np.mean(disordered_alphas)
spread_disorder = np.std(disordered_alphas, ddof=1)

# Dispersion: driven oscillator from rest, projected on the drive
oscillator_energy, photon_energy = 15.0, 2.0


def driven(t, state):
    x, v, _ = state
    drive = np.cos(photon_energy * t)
    return [v, drive - oscillator_energy**2 * x, x * drive / pi]


motion = solve_ivp(driven, (0, 2 * pi), [0, 0, 0], method="DOP853",
                   rtol=1e-10, atol=1e-13)
dynamic_ratio = motion.y[2, -1] * oscillator_energy**2
dispersion_factor = 1 / (1 - (photon_energy / oscillator_energy)**2)
assert abs(dynamic_ratio - dispersion_factor) < 1e-6

# Other neglected effects and the rounding of the inputs
eps_static = 3.9
alpha_static = clausius_mossotti_alpha(eps_static, density)
expansion, heating = 0.5e-6, 300.0
heated_density = density / (1 + expansion * heating)**3
thermal_shift = clausius_mossotti_alpha(eps_optical, heated_density) / alpha - 1
corners = [clausius_mossotti_alpha(e, n)
           for e in (2.05, 2.15) for n in (0.0215, 0.0225)]
mass_density, molar_mass = 2.2, 60.08
density_from_mass = mass_density / molar_mass * constants.N_A
assert abs(density_from_mass / density_cm3 - 1) < 0.01

print(f"optical permittivity (input): {eps_optical:.1f}")
print(f"formula units (input): {density_cm3:.1e} cm^-3")
print(f"same density: {density:.4f} angstrom^-3")
print(f"rough mass density (input): {mass_density:.1f} g/cm^3")
print(f"molar mass (input): {molar_mass:.2f} g/mol")
print(f"density from mass: {density_from_mass:.3e} cm^-3")
print(f"volume per formula unit: {1 / density:.2f} angstrom^3")
print(f"(eps-1)/(eps+2): {ratio:.5f}")
print(f"4 pi N/3: {4 * pi * density / 3:.5f} angstrom^-3")
print(f"POLARISABILITY: {alpha:.3f} angstrom^3")
print(f"POLARISABILITY: {alpha / bohr**3:.2f} bohr^3")
print(f"local field / average field: {local_factor:.4f}")
print(f"alpha if local field ignored: {alpha_no_local_field:.3f} angstrom^3")
print(f"eps, solved simple cubic: {simple.permittivity(alpha):.6f}")
print(f"eps, solved diamond: {diamond.permittivity(alpha):.6f}")
print(f"cavity field / P: {cavity_field:.5f}")
print(f"lattice stretch tested: {100 * (stretch - 1):.0f} %")
print(f"its inner field / cavity field: {stretched_fraction:.3f}")
print(f"input rounding, lowest alpha: {min(corners):.2f} angstrom^3")
print(f"input rounding, highest alpha: {max(corners):.2f} angstrom^3")
print(f"rough static permittivity (input): {eps_static:.1f}")
print(f"alpha with ionic part: {alpha_static:.2f} angstrom^3")
print(f"ionic part alone: {alpha_static - alpha:.2f} angstrom^3")
print(f"disorder: centres per box: {centre_count}")
print(f"disorder: number of boxes: {sample_count}")
print(f"disorder: smallest separation: {smallest_gap:.1f} angstrom")
print(f"disorder: mean alpha: {alpha_disorder:.3f} angstrom^3")
print(f"disorder: spread between boxes: {spread_disorder:.3f} angstrom^3")
print(f"disorder: shift of alpha: {100 * (alpha_disorder / alpha - 1):.1f} %")
print(f"oxygen model: cubic cell edge: {cell:.3f} angstrom")
print(f"oxygen model: alpha per SiO2: {alpha_oxygen_model:.3f} angstrom^3")
print(f"oxygen model: shift: {100 * (alpha_oxygen_model / alpha - 1):.1f} %")
print(f"rough oscillator energy (input): {oscillator_energy:.0f} eV")
print(f"photon energy (input): {photon_energy:.0f} eV")
print(f"dispersion: rise of alpha: {100 * (dynamic_ratio - 1):.2f} %")
print(f"rough linear expansion (input): {expansion:.1e} K^-1")
print(f"heating (input): {heating:.0f} K")
print(f"density error after heating, in alpha: {100 * thermal_shift:.3f} %")
print("all assertions hold")
```

Output:

```
optical permittivity (input): 2.1
formula units (input): 2.2e+22 cm^-3
same density: 0.0220 angstrom^-3
rough mass density (input): 2.2 g/cm^3
molar mass (input): 60.08 g/mol
density from mass: 2.205e+22 cm^-3
volume per formula unit: 45.45 angstrom^3
(eps-1)/(eps+2): 0.26829
4 pi N/3: 0.09215 angstrom^-3
POLARISABILITY: 2.911 angstrom^3
POLARISABILITY: 19.65 bohr^3
local field / average field: 1.3667
alpha if local field ignored: 3.979 angstrom^3
eps, solved simple cubic: 2.100000
eps, solved diamond: 2.100000
cavity field / P: 4.18879
lattice stretch tested: 10 %
its inner field / cavity field: -0.282
input rounding, lowest alpha: 2.75 angstrom^3
input rounding, highest alpha: 3.08 angstrom^3
rough static permittivity (input): 3.9
alpha with ionic part: 5.33 angstrom^3
ionic part alone: 2.42 angstrom^3
disorder: centres per box: 64
disorder: number of boxes: 5
disorder: smallest separation: 3.0 angstrom
disorder: mean alpha: 2.856 angstrom^3
disorder: spread between boxes: 0.004 angstrom^3
disorder: shift of alpha: -1.9 %
oxygen model: cubic cell edge: 7.138 angstrom
oxygen model: alpha per SiO2: 2.669 angstrom^3
oxygen model: shift: -8.3 %
rough oscillator energy (input): 15 eV
photon energy (input): 2 eV
dispersion: rise of alpha: 1.81 %
rough linear expansion (input): 5.0e-07 K^-1
heating (input): 300 K
density error after heating, in alpha: 0.045 %
all assertions hold
```
